# Notes on anode hole injection: does one hole get all the energy?

The critical-fluence result for anode hole injection gives the entire energy of a tunnelling electron to a single hole. I want to know what happens to the charge to breakdown when the energy is shared among all the particles that leave the collision. The outcome is a factor, derived below, that multiplies the hole transmission.

## Setting and conventions

The model device is an n-channel transistor with an n+ gate and an SiO2 film of 4.5 nm, stressed at gate voltages of 5 V and 6 V. Electrons tunnel from the inverted channel to the gate, so the gate is the anode. I place the Fermi level at the conduction band edge on both faces of the oxide and neglect gate depletion. The oxide voltage $V_{ox}$ then equals the gate voltage, and the field magnitude is $\mathcal E=V_{ox}/t_{ox}$ in a charge-free oxide. The elementary charge $q$ is positive, and the energies $E$ and $\Phi$ are in electronvolts.

Carrier separation reads the electron current $J_n$ at source and drain and the hole current $J_p$ at the substrate. I assign the whole substrate current to holes injected from the anode.

Parameters of the model, all assumed:

- oxide gap $E_{g,ox}$ = 9.0 eV
- electron barrier $\Phi_b$ = 3.1 eV
- anode gap $E_g$ = 1.1 eV
- energy relaxation length $\lambda$ = 1.5 nm
- hole tunnelling mass $m_h$ = 0.5 free-electron masses
- critical hole fluence $Q_p$ = 0.1 C/cm²

## Where the assumption enters

**Step 1, the energy delivered.** For $qV_{ox}>\Phi_b$ the electron enters the oxide conduction band at the distance $\Phi_b/(q\mathcal E)$ from the cathode. I start it there with zero kinetic energy $W$ and let it obey

$$\frac{dW}{dx}=q\mathcal E-\frac{W}{\lambda}.$$

At the anode it also drops by $\Phi_b$ into the conduction band of the gate. Its energy above that band edge is

$$E_{gain}=\Phi_b+q\mathcal E\lambda\left[1-e^{-(t_{ox}-\Phi_b/q\mathcal E)/\lambda}\right].$$

For $\lambda\to\infty$ this becomes $qV_{ox}$, the same value as in direct tunnelling without loss.

**Step 2, the energy handed over.** The electron promotes a valence electron of the anode and leaves a hole. Let the two electrons end at energies $E_1$ and $E_2$ above the conduction band edge, and let the hole lie at a depth $h$ below that same edge. Energy conservation reads

$$h=E_{gain}-(E_1+E_2).$$

The usual result sets $E_1=E_2=0$. This is the assumption I am testing. The hole then has $h=E_{gain}$. The oxide valence band edge at the anode lies $E_{g,ox}-\Phi_b$ below the conduction band edge of the gate, so the hole faces the barrier

$$\Phi_p=E_{g,ox}-\Phi_b-E_{gain}.$$

**Step 3, the transmission.** The field lowers the barrier linearly on the way to the cathode. For $0<\Phi_p<qV_{ox}$ the barrier is triangular. The WKB transmission, with a prefactor of one, is

$$T_h(\Phi_p)=\exp\left[-\frac{4\sqrt{2m_h}\,\Phi_p^{3/2}}{3\hbar q\mathcal E}\right].$$

**Step 4, the fluence.** Let $\alpha$ be the probability that an arriving electron creates a pair. I count one such event per electron, so $\alpha\le1$. Then $J_p/J_n=\alpha T_h$. With a constant ratio and breakdown at the hole fluence $Q_p$,

$$Q_{BD}=\frac{Q_p}{\alpha T_h}.$$

The assumption therefore acts at one place, the argument of $T_h$. It is a sensitive place, because the barrier stands in an exponent.

## Dropping it

Write $\varepsilon=E_1+E_2$ for the energy kept by the two electrons. The barrier becomes $\Phi_p+\varepsilon$. As in Step 3, I let the total energy of the hole count against the barrier. The transmission must be replaced by its mean over the distribution $p(\varepsilon)$:

$$T_h\;\to\;A\,T_h,\qquad A=\int_0^D p(\varepsilon)\,\frac{T_h(\Phi_p+\varepsilon)}{T_h(\Phi_p)}\,d\varepsilon .$$

The upper limit is $D=E_{gain}-E_g$, where the hole sits at the valence band edge with no kinetic energy left.

For $p(\varepsilon)$ I need a model of the collision. I take a constant matrix element, no momentum selection, parabolic bands and empty final states for both electrons. Each particle then contributes a density of states proportional to the square root of its kinetic energy. The two electrons together give

$$\int_0^{\varepsilon}\sqrt{E_1(\varepsilon-E_1)}\,dE_1=\frac{\pi}{8}\varepsilon^2,$$

and the hole gives $\sqrt{D-\varepsilon}$. Normalised,

$$p(\varepsilon)=\frac{105}{16}\,\frac{\varepsilon^2\sqrt{D-\varepsilon}}{D^{7/2}}.$$

This density vanishes at $\varepsilon=0$, the point where the usual result puts all its weight.

### A false start

My first attempt was to expand $T_h$ about $\varepsilon=0$ and average term by term. Define the logarithmic slope

$$\beta=-\frac{d\ln T_h}{d\Phi_p}=\frac{2\sqrt{2m_h\Phi_p}}{\hbar q\mathcal E}.$$

The linear estimate is $A\approx1-\beta\langle\varepsilon\rangle$, and $p(\varepsilon)$ has the mean $\langle\varepsilon\rangle=2D/3$. At 5 V the product $\beta\langle\varepsilon\rangle$ is 17.6, which would make the transmission negative. The spread in $\varepsilon$ is large compared with $1/\beta$, so this expansion has no use here. The small parameter is the inverse one, $1/(\beta D)$.

### Expansion from the edge

When $\beta D$ is large, the exponential cuts the integral off near $\varepsilon=0$. There the exponent is

$$\ln\frac{T_h(\Phi_p+\varepsilon)}{T_h(\Phi_p)}=-\beta\varepsilon-\frac{\beta\varepsilon^2}{4\Phi_p}+\dots$$

I substitute $z=\beta\varepsilon$ and expand the remaining factors:

$$A=\frac{105}{16(\beta D)^3}\int_0^\infty z^2e^{-z}\left[1-\frac{z}{2\beta D}-\frac{z^2}{4\beta\Phi_p}+\dots\right]dz .$$

The three integrals are $2!$, $3!$ and $4!$, which gives

$$A=\frac{105}{8(\beta D)^3}\left[1-\frac{3}{2\beta D}-\frac{3}{\beta\Phi_p}+\dots\right].$$

The first correction to the charge to breakdown follows from the leading term:

$$Q_{BD}\approx\frac{Q_p}{\alpha T_h}\cdot\frac{8(\beta D)^3}{105}.$$

The cube has a simple origin. Two square-root densities of states combine into $\varepsilon^2$, and the integration over $\varepsilon$ adds one more power.

The leading term $A_0=105/[8(\beta D)^3]$ is also an upper bound on $A$. By convexity $(1+s)^{3/2}\ge1+3s/2$ for $s\ge0$, so the true exponent falls at least as fast as $-\beta\varepsilon$. In addition $\sqrt{D-\varepsilon}\le\sqrt D$, and the true range of integration is finite. Each of the three replacements raises the integral. Within this collision model, the increase of $Q_{BD}$ is at least $1/A_0$.

## How large it is at 5 V and 6 V

One check comes before the numbers. The highest barrier in the average is the one seen from the valence band edge,

$$\Phi_v=\Phi_p+D=E_{g,ox}-\Phi_b-E_g,$$

which is 4.80 eV. It lies below $qV_{ox}$ at both voltages, so the triangular form of $T_h$ holds over the whole range of $\varepsilon$. The row for $A$ below comes from the full integral, without expansion.

| Quantity | 5 V | 6 V |
|---|---|---|
| $\mathcal E$ (V/nm) | 1.11 | 1.33 |
| $E_{gain}$ (eV) | 4.23 | 4.63 |
| $\Phi_p$ (eV) | 1.67 | 1.27 |
| $D$ (eV) | 3.13 | 3.53 |
| $\beta$ (1/eV) | 8.42 | 6.12 |
| $T_h$ | 8.69 × 10⁻⁵ | 0.00563 |
| $A_0$, leading term | 7.15 × 10⁻⁴ | 0.00130 |
| $A$, full integral | 5.66 × 10⁻⁴ | 9.12 × 10⁻⁴ |
| $1/A$, increase of $Q_{BD}$ | 1770 | 1100 |

At fixed $\alpha$, sharing the energy cuts the injected hole current by more than a factor of one thousand at both ends of the range.

The ratio $A/A_0$ is 0.792 at the lower voltage and 0.701 at the upper one. The bracket with its two next terms gives 0.729 and 0.544, below the integral in both cases. For numbers I use the integral, and for scaling I use the leading term.

With $\alpha=1$, its largest allowed value, the results for $Q_{BD}$ are lower bounds. For the model device at 6 V the unshared form gives 17.8 C/cm², and the shared form gives 1.95 × 10⁴ C/cm².

## Is it a shifted barrier?

I wondered whether the whole effect could be put into a somewhat higher $\Phi_p$. The shift $\delta$ that reproduces $A$ satisfies $T_h(\Phi_p+\delta)=A\,T_h(\Phi_p)$, so

$$\delta=\Phi_p\left[\left(1+\frac{3\ln(1/A)}{2\beta\Phi_p}\right)^{2/3}-1\right].$$

It is 0.799 eV at 5 V and 0.975 eV at 6 V. A shift fitted at one voltage is therefore wrong at the other.

It also misstates what the transmitted holes have lost. Weighting $\varepsilon$ with $p(\varepsilon)\,T_h(\Phi_p+\varepsilon)$ gives the mean energy left with the electrons in those events that do send a hole across. To leading order this mean is $3/\beta$. The full integral gives 0.314 eV at 5 V, less than $\delta$. The difference arises because $A$ also contains the small statistical weight of the events near the edge, which no loss of hole energy represents.

## Sensitivity to the energy-gain formula

The relaxation length was assumed, so I checked whether $A$ depends on it. Since $\Phi_p+D=\Phi_v$ is fixed, the expansion parameter can be written as

$$\beta D=\frac{2\sqrt{2m_h}}{\hbar q\mathcal E}\,\sqrt{\Phi_p}\,(\Phi_v-\Phi_p).$$

The derivative of $\sqrt{\Phi_p}(\Phi_v-\Phi_p)$ vanishes at $\Phi_p=\Phi_v/3$, where $\beta D$ has its maximum

$$(\beta D)_{max}=\frac{4\sqrt{2m_h}\,\Phi_v^{3/2}}{3\sqrt3\,\hbar q\mathcal E}.$$

At 5 V this maximum is 26.39, and the model device has $\beta D$ = 26.38. Its $\beta D$ lies within one percent of the maximum. At the maximum itself, a small change of $E_{gain}$ at fixed field leaves $A_0$ unchanged to first order.

To test larger changes I repeated the 5 V calculation with two other assumed relaxation lengths:

| $\lambda$ (nm) | $\Phi_p$ (eV) | $T_h$ | $A$ |
|---|---|---|---|
| 1 | 1.89 | 1.24 × 10⁻⁵ | 6.00 × 10⁻⁴ |
| 2 | 1.52 | 2.83 × 10⁻⁴ | 5.55 × 10⁻⁴ |

The transmission $T_h$ changes by more than a factor of ten between the rows, while $A$ changes by less than a fifth. In this range the size of the correction is much less sensitive to $\lambda$ than $T_h$ is.

The hole mass has a more direct influence. Because $\beta\propto\sqrt{m_h}$, the leading term scales as $A_0\propto m_h^{-3/2}$.

## What carrier separation can and cannot see

The measured ratio is $R=J_p/J_n$, and after the correction $R=\alpha A T_h$. The hole fluence at breakdown is $R\,Q_{BD}$ whatever the factors inside $R$ are. A value of $Q_p$ obtained from the two measured currents is therefore untouched by the assumption. What changes is the reading of $R$, in two ways.

**The inferred $\alpha$.** The unshared form gives $\alpha=R/T_h$, and the shared form gives $\alpha=R/(AT_h)$. Both must respect $\alpha\le1$. At 6 V a ratio between 5.13 × 10⁻⁶ and 0.00563 would be allowed by the unshared form and excluded by the shared one. A reading in that interval would show that at least one premise of the shared model fails for the device.

**The extrapolation in voltage.** Suppose I fit the unshared form at 6 V and carry the fitted prefactor down to 5 V, with the true $\alpha$ and $Q_p$ independent of voltage. The constant part of $A$ disappears into the fit, and the voltage dependence stays. The unshared form predicts that $Q_{BD}$ rises by the ratio of $T_h$ at the upper voltage to $T_h$ at the lower one, which is 64.8. Sharing multiplies this by the corresponding ratio of $A$, which is 1.61. The fitted unshared form thus underestimates $Q_{BD}$ at the lower voltage by this factor.

The leading term shows where the voltage dependence comes from. Near the stationary point $\sqrt{\Phi_p}\,D$ hardly moves, which leaves $A_0\propto\mathcal E^3$. The cube of the field ratio is 1.73, and the ratio of the two $A_0$ values is 1.82.

So the assumption costs three orders of magnitude in the prefactor at fixed $\alpha$, and a factor below two in an extrapolation across this one-volt range. For the model device, the first number is the ratio $1/A$ between the ends of the interval of $R$ in which the unshared form gives $\alpha\le1$ and the shared form does not, and the second is what remains after $\alpha$ has been fitted.